# Phonon linewidth, mode coupling and the McMillan-Hopfield formula

A phonon at 53.12 meV is found with a full width of 0.338 meV, all of it due to electrons. How strongly does the mode couple? With the density of states used below, the answer is \(\lambda_q=0.205\). Putting the full width where the half width belongs gives 0.41, and using the half width with a density of states that counts both spins gives 0.10. The formula \(\gamma=\pi N_F\lambda_q\omega_q^2\) does not by itself say which reading is meant. A similar gap affects \(\lambda=N_F\langle I^2\rangle/(M\langle\omega^2\rangle)\): in the crystal treated here, the wrong average of \(\omega^2\) turns 0.242 into 0.296. Both ambiguities disappear once the factors are followed from the start.

## 1. One oscillator with friction

Take a coordinate \(Q\) of mass \(M\), driven by a force \(\mathcal F\):

\[
\ddot Q+2\kappa\dot Q+\omega^2Q=\mathcal F/M .
\]

Without drive, \(Q\propto e^{-st}\) requires \(s^2-2\kappa s+\omega^2=0\), so \(s=\kappa\pm i\sqrt{\omega^2-\kappa^2}\). The amplitude decays at the rate \(\kappa\). The energy is quadratic in the amplitude and, averaged over a cycle, decays at \(2\kappa\).

For a drive \(e^{-i\nu t}\), the response is \(Q=(\mathcal F/M)/(\omega^2-\nu^2-2i\kappa\nu)\). When \(\kappa\ll\omega\), the line lies near \(\nu=\omega\), where \(\omega^2-\nu^2\approx2\omega(\omega-\nu)\). Hence

\[
\operatorname{Im}\frac{1}{\omega^2-\nu^2-2i\kappa\nu}
\approx\frac{1}{2\omega}\,\frac{\kappa}{(\nu-\omega)^2+\kappa^2}.
\]

This falls to half its maximum at \(|\nu-\omega|=\kappa\). I define the energy \(\gamma=\hbar\kappa\). It is the half width at half maximum, the full width is \(2\gamma\), and the energy decay rate is \(\Gamma=2\gamma/\hbar\). For \(\kappa\to0\) the line becomes sharp, as it should.

## 2. One phonon among electrons

Now the friction has to come from electrons. There are \(N\) cells, and \(\langle\cdots\rangle_k\) means \(N^{-1}\sum_k\). The coupling of branch \(\nu\) is

\[
H_{ep}=\frac1{\sqrt N}\sum_{kq\nu\sigma}g_{k+q,k,\nu}\,
c^\dagger_{k+q,\sigma}c_{k\sigma}\,(a_{q\nu}+a^\dagger_{-q\nu}).
\]

The electrons are treated as independent quasiparticles, \(g\) contains the statically screened potential, and \(\omega_{q\nu}\) is the observed frequency, which already includes the static electronic softening. The calculation is to lowest order in \(g\).

Write \(f=f(\varepsilon_k)\) and \(f'=f(\varepsilon_{k+q})\). A phonon is absorbed when an electron goes from \(k\) to \(k+q\), with weight \(n f(1-f')\). It is emitted in the reverse process, with weight \((n+1)f'(1-f)\). Hermiticity makes the two squared matrix elements equal. The golden rule, with a factor 2 for spin, gives

\[
\frac{dn}{dt}=-\frac{4\pi}{\hbar}\Big\langle|g|^2
\big[nf(1-f')-(n+1)f'(1-f)\big]
\delta(\varepsilon_{k+q}-\varepsilon_k-\hbar\omega)\Big\rangle_k .
\]

The products \(ff'\) cancel in the terms proportional to \(n\), so the bracket is \(n(f-f')-f'(1-f)\). On the energy shell, the Fermi functions obey \(f(1-f')=e^{\hbar\omega/k_BT}f'(1-f)\). Therefore

\[
f-f'=f(1-f')-f'(1-f)=\big(e^{\hbar\omega/k_BT}-1\big)f'(1-f),
\]

which means \(f'(1-f)=n_B(f-f')\), with \(n_B\) the Bose function. The bracket becomes \((n-n_B)(f-f')\), and

\[
\frac{dn}{dt}=-\Gamma(n-n_B),\qquad
\hbar\Gamma=4\pi\big\langle|g|^2(f-f')\,
\delta(\varepsilon_{k+q}-\varepsilon_k-\hbar\omega)\big\rangle_k .
\]

As a check, the phonon stops changing at \(n=n_B\), which is thermal equilibrium.

The coupling is linear in the displacement, so to this order the electrons return a force linear in the past displacement. For a slow, weakly damped mode this force amounts to a stiffness plus a friction, and section 1 applies:

\[
\gamma=\frac{\hbar\Gamma}{2}
=2\pi\big\langle|g|^2(f-f')\,
\delta(\varepsilon_{k+q}-\varepsilon_k-\hbar\omega)\big\rangle_k. \tag{1}
\]

## 3. A slow phonon: Allen's relation

Let \(\hbar\omega\) and \(k_BT\) be small on the energy scale over which the bands and matrix elements vary. On the energy shell,

\[
f(\varepsilon_k)-f(\varepsilon_k+\hbar\omega)\approx
-\hbar\omega\,\frac{df}{d\varepsilon}\approx
\hbar\omega\,\delta(\varepsilon_k-E_F).
\]

One factor \(\hbar\omega\) is now outside, so to leading order it can be dropped inside the other delta function. With \(\varepsilon_k=E_F\), that function becomes \(\delta(\varepsilon_{k+q}-E_F)\):

\[
\gamma_{q\nu}=2\pi\hbar\omega_{q\nu}
\big\langle|g|^2\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k+q}-E_F)\big\rangle_k. \tag{2}
\]

The dimensionless mode coupling is defined with \(N_F\), the density of states **per spin** and per cell:

\[
\lambda_{q\nu}=\frac{2}{N_F\hbar\omega_{q\nu}}
\big\langle|g|^2\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k+q}-E_F)\big\rangle_k. \tag{3}
\]

Solving (3) for the average gives \(N_F\lambda_{q\nu}\hbar\omega_{q\nu}/2\). Inserted in (2), this yields

\[
\boxed{\gamma_{q\nu}=\pi N_F\lambda_{q\nu}(\hbar\omega_{q\nu})^2}
\qquad\text{(half width)}. \tag{4}
\]

The full width is \(2\pi N_F\lambda_{q\nu}(\hbar\omega_{q\nu})^2\). With \(N_F^{\rm both}=2N_F\), it can be written \(\pi N_F^{\rm both}\lambda_{q\nu}(\hbar\omega_{q\nu})^2\). The same symbols then describe a full width, provided \(\lambda_{q\nu}\) itself is unchanged. I keep \(N_F\) per spin, because section 6 needs it in that form.

## 4. Where the frequency went

Equation (4) seems to say that fast phonons are broader. To see whether they are, \(g\) has to be written in terms of the atomic displacement. With one atom per cell,

\[
\mathbf u_R=\frac1{\sqrt N}\sum_{q\nu}\sqrt{\frac{\hbar}{2M\omega_{q\nu}}}\;
\mathbf e_{q\nu}(a_{q\nu}+a^\dagger_{-q\nu})e^{iq\cdot R}.
\]

The square root is the zero-point length of an oscillator. The potential changes by \(\sum_R\mathbf u_R\cdot\nabla_RV\). Define \(\mathbf I_{k+q,k}=\langle k+q|\sum_Re^{iq\cdot R}\nabla_RV|k\rangle\). Comparison with \(H_{ep}\) gives

\[
|g_{k+q,k,\nu}|^2=\frac{\hbar}{2M\omega_{q\nu}}
|\mathbf e_{q\nu}\cdot\mathbf I_{k+q,k}|^2. \tag{5}
\]

Let \(S_{q\nu}=\langle|\mathbf e_{q\nu}\cdot\mathbf I|^2\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k+q}-E_F)\rangle_k\). Then (2) and (3) become

\[
\gamma_{q\nu}=\frac{\pi\hbar^2}{M}S_{q\nu},\qquad
\lambda_{q\nu}=\frac{S_{q\nu}}{N_FM\omega_{q\nu}^2}. \tag{6}
\]

The frequency has cancelled from the width. At fixed polarization and fixed \(\mathbf I\), stiffening a mode leaves its width alone and lowers its \(\lambda_{q\nu}\). The width measures electronic friction, whereas \(\lambda_{q\nu}\) compares the squared electronic force with the stiffness \(M\omega^2\). The factor \(\omega^2\) in (4) converts one into the other.

## 5. Trial on a simple cubic band

The model has lattice constant 1, one \(s\) orbital per atom and \(\varepsilon_k=-2t\sum_\alpha\cos k_\alpha\). The hopping along a bond in direction \(\alpha\) is \(-[t-\beta(u_{R+\alpha,\alpha}-u_{R,\alpha})]\), so a stretched bond hops less. Inserting plane waves with \(k'=k+q\), the coefficient of \(N^{-1/2}u_{q\alpha}c^\dagger_{k'}c_k\) is

\[
\begin{aligned}
I_\alpha&=\beta(e^{iq_\alpha}-1)(e^{-ik'_\alpha}+e^{ik_\alpha})\\
&=\beta(e^{-ik_\alpha}+e^{ik'_\alpha}-e^{-ik'_\alpha}-e^{ik_\alpha})
=2i\beta(\sin k'_\alpha-\sin k_\alpha).
\end{aligned}
\]

It vanishes for \(q=0\), as it must: a rigid shift of the crystal stretches no bond.

For a longitudinal mode with \(q\) along \(x\), two identities do most of the work:

\[
\varepsilon_{k+q}-\varepsilon_k=4t\sin\tfrac q2\,\sin(k_x+\tfrac q2),
\qquad
|I_x|^2=16\beta^2\sin^2\tfrac q2\,\cos^2(k_x+\tfrac q2). \tag{7}
\]

In \(S_q\), the product of delta functions equals \(\delta(\varepsilon_k-E_F)\,\delta(\varepsilon_{k+q}-\varepsilon_k)\). The second factor selects \(k_x=-q/2\) and \(k_x=\pi-q/2\). At both points \(\cos^2(k_x+q/2)=1\), and the energy difference has slope \(4t\sin(q/2)\) in magnitude. Averaging the first factor over \(k_y,k_z\) gives the square-lattice density of states \(D\) per spin, at energy \(E_F+2t\cos k_x\). With \(dk_x/2\pi\) as measure,

\[
S_q=\frac1{2\pi}\,\frac{16\beta^2\sin^2(q/2)}{4t\sin(q/2)}\,(D_++D_-)
=\frac{2\beta^2\sin(q/2)}{\pi t}(D_++D_-),
\]

where \(D_\pm=D(E_F\pm2t\cos\frac q2)\).

The phonons come from central springs \(K_1\) and \(K_2\) to first and second neighbours, which represent the observed, dressed stiffness. The restoring force on an atom gives the matrix

\[
\Phi(q)=\sum_RK_R\hat R\hat R^T(1-\cos q\cdot R),
\]

with eigenvalues \(M\omega_{q\nu}^2\). For the longitudinal mode, the two first neighbours along \(x\) contribute \(2K_1\). The eight second neighbours with \(R_x=\pm1\) have \(\hat R_x^2=1/2\) and contribute \(4K_2\). Thus \(M\omega^2=(2K_1+4K_2)(1-\cos q)\).

The parameters are \(t=1\) eV, \(\beta=1.5\) eV/Å, \(E_F=-2.5\) eV, \(K_1=2.5\) and \(K_2=1.0\) eV/Å\(^2\), and \(M=20\) u, so that \(\hbar^2/M=2.0901\times10^{-4}\) eV Å\(^2\). The density of states is \(N_F=0.0931\) eV\(^{-1}\). At \(q=2\pi/3\), \(2t\cos(q/2)=t\), and

\[
\begin{aligned}
M\omega^2&=9.0\times1.5=13.5\ \text{eV/Å}^2,\\
\hbar\omega&=\sqrt{2.0901\times10^{-4}\times13.5}\ \text{eV}=53.12\ \text{meV},\\
S_q&=\frac{2(1.5)^2(0.8660)}{\pi}(0.1225+0.0850)=0.257\ \text{Å}^{-2},\\
\lambda_q&=\frac{0.2574}{0.0931\times13.5}=0.205,\\
\gamma&=\pi(2.0901\times10^{-4})(0.2574)\ \text{eV}=0.169\ \text{meV}.
\end{aligned}
\]

The full width is 0.338 meV, or 2.73 cm\(^{-1}\). This is the phonon of the opening paragraph.

The accompanying program tests the half width without using the golden rule. It builds the hopping in real space, displaces the atoms, releases them and follows the linearized motion of the electronic density matrix together with the lattice. The fitted amplitude decay gives 0.1690 meV, the same as (4) to the digits printed. This supports both the factor of two in section 2 and the spin factor.

### The limit of small q

Equation (2) came from dropping \(\hbar\omega\) in a delta function. By (7), the largest pair energy at a given \(q\) is \(4t\sin(q/2)\). If \(\hbar\omega\) exceeds it, no electron can absorb the phonon and (1) gives zero, whereas (2) still gives a finite value. Holding the phonon energy at 53.12 meV while \(q\) falls, as for an optical branch, the program finds:

- \(q=0.50\), largest pair energy 989.6 meV: the ratio of (1) to (2) is 0.998.
- \(q=0.05\), largest pair energy 100.0 meV: the ratio is 0.733.
- \(q=0.02\), largest pair energy 40.0 meV: the ratio is 0.

Part of the drop at \(q=0.05\) can be read from (7). Energy conservation now requires \(\sin(k_x+q/2)=53.12/100.0=0.531\). Dividing \(|I_x|^2\) by the slope of the energy difference leaves one factor \(|\cos(k_x+q/2)|=\sqrt{1-0.531^2}=0.847\). The remaining factor, \(0.733/0.847=0.865\), comes from the occupations, which are taken at a shifted \(k_x\).

For a general band, \(\varepsilon_{k+q}-\varepsilon_k\approx\hbar\mathbf v_k\cdot\mathbf q\) at small \(q\), where \(\mathbf v_k\) is the electron velocity. Relation (4) therefore needs \(\omega\) well below \(v_Fq\) within a single band. An intraband \(\lambda_{q\nu}\) should not be inferred from the width of an optical phonon at the zone centre.

## 6. All phonons together

The total coupling collects every mode. With \(\Omega\) a phonon energy, the Eliashberg function is

\[
\alpha^2F(\Omega)=\frac1{N_FN^2}\sum_{kk'\nu}|g_{k'k\nu}|^2
\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k'}-E_F)
\delta(\Omega-\hbar\omega_{k'-k,\nu}),
\]

and \(\lambda\) is defined as \(2\int\alpha^2F\,d\Omega/\Omega\). Setting \(k'=k+q\) and doing the \(\Omega\) integral reproduces (3) under a sum over \(q\) and \(\nu\):

\[
\lambda=\frac1N\sum_{q\nu}\lambda_{q\nu}
=\frac1N\sum_{q\nu}\frac{\gamma_{q\nu}}{\pi N_F(\hbar\omega_{q\nu})^2}. \tag{8}
\]

The branches are summed and the wave vectors averaged. One linewidth gives one term of this sum, not \(\lambda\).

By (6), each term contains \(1/\omega^2\), so \(\lambda\) mixes electronic and lattice properties. The first moment of \(\alpha^2F\) separates them. It multiplies \(|g|^2\) by \(\hbar\omega\), and (5) turns the product into \((\hbar^2/2M)|\mathbf e\cdot\mathbf I|^2\). At each \(q\) the three polarization vectors are orthonormal and complete, so \(\sum_\nu|\mathbf e_{q\nu}\cdot\mathbf I|^2=|\mathbf I|^2\). Define the double Fermi-surface average

\[
\langle I^2\rangle=\frac{1}{N_F^2N^2}\sum_{kk'}|\mathbf I_{k'k}|^2
\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k'}-E_F).
\]

Then

\[
\int\Omega\,\alpha^2F\,d\Omega
=\frac1{N_F}\,\frac{\hbar^2}{2M}\,N_F^2\langle I^2\rangle
=\frac{\hbar^2N_F\langle I^2\rangle}{2M}. \tag{9}
\]

No phonon frequency is left on the right. Now define the mean square frequency by

\[
\hbar^2\langle\omega^2\rangle=
\frac{\int\Omega\,\alpha^2F\,d\Omega}{\int\alpha^2F\,d\Omega/\Omega}. \tag{10}
\]

The denominator is \(\lambda/2\). Solving for \(\lambda\) and using (9),

\[
\boxed{\lambda=\frac{2}{\hbar^2\langle\omega^2\rangle}\,
\frac{\hbar^2N_F\langle I^2\rangle}{2M}
=\frac{N_F\langle I^2\rangle}{M\langle\omega^2\rangle}}. \tag{11}
\]

Given the definitions, this is an identity for one atom per cell. Here \(N_F\) is per spin, as in (4).

**Limit of equal frequencies.** If every mode has the same frequency \(\omega_0\), then \(\alpha^2F\) sits at one energy, (10) gives \(\langle\omega^2\rangle=\omega_0^2\), and (11) agrees with the sum of (6) over all modes.

**Change of mass.** The eigenvectors of \(\Phi\) are \(\mathbf e_{q\nu}\), with eigenvalues \(M\omega_{q\nu}^2\). Hence \(\sum_\nu|\mathbf e_{q\nu}\cdot\mathbf I|^2/(M\omega_{q\nu}^2)=\mathbf I^\dagger\Phi^{-1}\mathbf I\), and by (6) and (8)

\[
\lambda=\frac{1}{N_FN^2}\sum_{kk'}\mathbf I^\dagger_{k'k}\,\Phi^{-1}(k'-k)\,\mathbf I_{k'k}\,
\delta(\varepsilon_k-E_F)\delta(\varepsilon_{k'}-E_F). \tag{12}
\]

The mass has dropped out. With fixed force constants and electronic structure, a heavier atom leaves \(\lambda\) unchanged, although every linewidth falls as \(1/M\) by (6). In (11) the product \(M\langle\omega^2\rangle\) stays constant.

**Several atoms per cell.** For atoms \(s\) of mass \(M_s\), \(\mathbf e\cdot\mathbf I/\sqrt M\) in (5) is replaced by \(\sum_s\mathbf e_s\cdot\mathbf I_s/\sqrt{M_s}\). Completeness over all branches then replaces \(\langle I^2\rangle/M\) in (9) and (11) by \(\sum_s\langle I_s^2\rangle/M_s\). A single mass can be factored out when all the \(M_s\) are equal.

## 7. The cubic crystal again

Here \(\langle I^2\rangle=4\beta^2\sum_\alpha\langle(\sin k'_\alpha-\sin k_\alpha)^2\rangle\). The points \(k\) and \(k'\) are averaged independently, and \(\langle\sin k_\alpha\rangle=0\) by inversion symmetry, so the cross term vanishes. With \(v_\alpha=\partial\varepsilon/\partial k_\alpha=2t\sin k_\alpha\), an energy in these units,

\[
\langle I^2\rangle=8\beta^2\sum_\alpha\langle\sin^2k_\alpha\rangle
=\frac{2\beta^2}{t^2}\langle v^2\rangle
=2(1.5)^2(6.358)=28.61\ \text{eV}^2/\text{Å}^2 .
\]

Multiplying by the unrounded \(N_F\) gives \(N_F\langle I^2\rangle=2.665\) eV/Å\(^2\). The average (10) gives \(M\langle\omega^2\rangle=11.02\) eV/Å\(^2\), equivalent to a phonon energy of 48.0 meV. Therefore

\[
\lambda=\frac{2.665}{11.02}=0.242 .
\]

Equation (12), which uses no phonon frequency, also gives 0.242. A separate calculation of (8) takes golden-rule widths at finite frequency and sums them over the zone. It gives 0.250, about 3% above the Fermi-surface result and inside the 5% tolerance of that test. The two calculations differ in the wave-vector mesh, in the thermal and Gaussian smearing, and in the finite phonon frequency kept in the widths. The program does not determine how much each contributes to the difference.

The plain average of \(M\omega^2\) over all modes is 9.00 eV/Å\(^2\). Used in (11), it would give \(\lambda=0.296\), which is 22% too high relative to 0.242. The two averages differ because, by (5), definition (10) is a harmonic mean of \(\omega^2\) with weights \(|\mathbf e\cdot\mathbf I|^2\) on the Fermi surface. With equal weights for all modes, a harmonic mean could not exceed the plain one. Here it does, so the coupling in this model must favour the stiffer modes.

## 8. Reading a measured width

For a measured full width \(W\), (4) gives

\[
\lambda_{q\nu}=\frac{W}{2\pi N_F(\hbar\omega_{q\nu})^2}
=\frac{0.338\times10^{-3}}{2\pi(0.0931)(0.05312)^2}=0.205 ,
\]

with energies in eV. Here \(W\) must be the electronic part of the width. Broadening by anharmonicity, defects or the instrument has to be removed first, since otherwise it is counted as coupling. The mode must also be weakly damped, slow on the electronic scale and away from the small-\(q\) region of section 5. Where the bands or matrix elements change within \(\hbar\omega\) or \(k_BT\) of the Fermi level, the step from (1) to (2) fails, and the width has to be computed from (1).

## Output of the numerical check

Only the program's output is given here, without the listing.

```
hopping t = 1.0 eV
hopping change per bond stretch beta = 1.5 eV/angstrom
Fermi energy from band centre = -2.5 eV
springs K1, K2 = 2.5, 1.0 eV/angstrom^2
atomic mass M = 20 u
hbar^2/M = 2.0901e-04 eV angstrom^2
N_F per spin and cell = 0.0931 1/eV
-- longitudinal mode, q = (2 pi/3, 0, 0)/a --
force constant = 13.50 eV/angstrom^2
phonon energy = 53.12 meV
square-lattice DOS at E_F+t = 0.1225 1/eV
square-lattice DOS at E_F-t = 0.0850 1/eV
Fermi-surface sum of |I|^2 = 0.2574 1/angstrom^2
lambda_q = 0.2047 (no unit)
half width, Allen = 0.1690 meV
half width, time evolution = 0.1690 meV
half width, golden rule = 0.1690 meV
phonon energy, time evolution = 53.12 meV
full width of the line = 0.3380 meV
full width, converted = 2.726 cm^-1
-- same phonon energy held fixed at smaller q along x --
q a = 0.50: largest pair energy = 989.6 meV
q a = 0.50: golden rule / Allen = 0.998 (no unit)
q a = 0.05: largest pair energy = 100.0 meV
q a = 0.05: golden rule / Allen = 0.733 (no unit)
q a = 0.02: largest pair energy = 40.0 meV
q a = 0.02: golden rule / Allen = 0.000 (no unit)
-- whole crystal --
Fermi-surface mean of v^2 = 6.358 eV^2 (k in 1/a)
<I^2> = 28.610 eV^2/angstrom^2
N_F <I^2> = 2.6650 eV/angstrom^2
M <omega^2>, a2F weight = 11.019 eV/angstrom^2
root of <omega^2>, a2F weight = 47.99 meV
lambda, McMillan-Hopfield = 0.2418 (no unit)
lambda, inverse force constants = 0.2419 (no unit)
lambda, from a2F = 0.2419 (no unit)
lambda, summed linewidths = 0.2501 (no unit)
M <omega^2>, plain average = 9.000 eV/angstrom^2
lambda with the plain average = 0.2961 (no unit)
no test failed
```
